\section*{Equilibrium dislocation density and clear surface layer of a linearly graded buffer}

\section{Definitions and conventions}

A film of thickness $h$ lies on a thick substrate. Height $z$ is measured upward from the substrate. The composition is graded so that the misfit, the in-plane strain needed to match the substrate, has magnitude
\begin{equation}
f(z)=gz,\qquad g>0. \label{misfit}
\end{equation}
Strain $\varepsilon$ is counted positive in the sense of the misfit; for SiGe on silicon, positive $\varepsilon$ is therefore compression. Elasticity is isotropic and uniform, with shear modulus $G$, Poisson ratio $\nu$ and biaxial modulus
\begin{equation}
M=\frac{2G(1+\nu)}{1-\nu}. \label{modulus}
\end{equation}

Two orthogonal arrays of straight misfit dislocations relieve the film. The density $\rho(z)$ of one array is the number of its lines per unit area of the cross-section normal to them. The full Burgers vector has length $b$. Its component $b_\parallel$ lies in the film plane, normal to the line. For a $60^\circ$ dislocation on a (001) film, with line along $[110]$ and Burgers vector along $[101]$, the components are $b/2$ along the line, $b_\parallel=b/2$, and $b/\sqrt2$ along the film normal. The full edge component is $\sqrt{1/4+1/2}\,b=\sqrt3\,b/2$, but its vertical part does not relieve the misfit. The other two components are assumed to occur with both signs and to average to zero.

The result to be derived, for a continuous density and a constant line energy $\lambda$ per unit length, is
\begin{equation}
\rho=\begin{cases} g/b_\parallel, & 0<z<h-w,\\ 0, & h-w<z<h,\end{cases}
\qquad w=\sqrt{\frac{2\lambda}{Mb_\parallel g}}, \label{result}
\end{equation}
when $h>w$, and no dislocations when $h\le w$. The top layer is free of misfit dislocations; threading segments that end at the surface still cross it.

\section{Mean strain and line energy}

Consider one row of lines with spacing $p$ at one height. Across the row the lateral average of $\partial u_x/\partial x$ jumps by $b_\parallel/p$. Without bending, the averaged strain is uniform on either side. The total lateral force of the row's own field vanishes, so the strain below is smaller than the jump by about the ratio of film to substrate thickness, and is neglected. A line thus relieves all material above it and none below. Superposing rows gives
\begin{equation}
\varepsilon(z)=gz-b_\parallel\int_0^z\rho(z')\,dz'. \label{strain}
\end{equation}

Split the strain field into its lateral average and a remainder of zero lateral mean. Elastic energy is quadratic, and the cross term integrates to zero. The average gives the mean-field energy; the remainder, with the core, defines $\lambda$ per line. The misfit, being laterally uniform, couples only to the average.

How $\lambda$ depends on depth can be found for a row of lines with Burgers vector $b_\parallel$ at depth $d$. Let $\zeta\le0$ be height relative to the surface, and use the Airy function $\chi$, with $\sigma_{xx}=\partial_\zeta^2\chi$, $\sigma_{\zeta\zeta}=\partial_x^2\chi$ and $\sigma_{x\zeta}=-\partial_x\partial_\zeta\chi$. In an infinite body one line has
\begin{equation}
\chi_0=-Db_\parallel y\ln\sqrt{x^2+y^2},\quad y=\zeta+d,\quad D=\frac{G}{2\pi(1-\nu)}. \label{airy}
\end{equation}
For $k>0$ the Fourier transform of the logarithm over $x$ is $-\pi e^{-k|y|}/k$. Hence $\hat\chi_0=Cye^{-k|y|}$ with $C=\pi Db_\parallel/k$. A free surface needs $\hat\chi=\partial_\zeta\hat\chi=0$ at $\zeta=0$. Add the biharmonic function $(\alpha+\beta\zeta)e^{k\zeta}$, which decays into the body. The two conditions are
\begin{align}
\alpha&=-Cd\,e^{-kd}, \nonumber\\
\beta+k\alpha&=-C(1-kd)e^{-kd}
\;\Rightarrow\;\beta=-C(1-2kd)e^{-kd}. \label{image}
\end{align}
The added stress at the depth of the line is the second derivative at $\zeta=-d$:
\begin{align}
\hat\sigma_{xx}&=e^{-kd}\left[k^2\alpha+(2k-k^2d)\beta\right] \nonumber\\
&=-Cke^{-2kd}\left[kd+(2-kd)(1-2kd)\right] \nonumber\\
&=-2\pi Db_\parallel e^{-2kd}(1-kd)^2. \label{imagestress}
\end{align}
The direct stress $\sigma_{xx}$ of one line on another at the same height is zero, since it is odd in $y$. The force per length on each line therefore comes from (\ref{imagestress}) summed over the row. Poisson summation turns this sum into $1/p$ times the sum over $k=2\pi m/p$ for all integers $m$, with $|k|$ in (\ref{imagestress}). The energy $E$ per line then obeys
\begin{equation}
\frac{dE}{dd}=\frac{2\pi Db_\parallel^2}{p}\left[1+2\sum_{m\ge1}e^{-2kd}(1-kd)^2\right]. \label{row}
\end{equation}
The mean strain $b_\parallel/p$ above the row has energy $[G/(1-\nu)](b_\parallel/p)^2pd$ per line. Its slope, $Gb_\parallel^2/[(1-\nu)p]$, is the first term of (\ref{row}). The remainder is
\begin{equation}
\frac{d\lambda}{dd}=\frac{2Gb_\parallel^2}{(1-\nu)p}\sum_{m\ge1}e^{-2kd}(1-kd)^2. \label{slope}
\end{equation}
For an isolated line the sum over all $k$ becomes an integral. With $\int_0^\infty e^{-2t}(1-t)^2dt=1/4$, the slope is $Gb_\parallel^2/[4\pi(1-\nu)d]$, which integrates to a logarithm. Relative to this, the row slope (\ref{slope}) is 0.15 at $d=0.25p$, 0.11 at $d=0.5p$ and 0.0025 at $d=p$. The part of the line energy due to $b_\parallel$ thus stops growing once the depth of a regular row reaches about one spacing. The screw and normal components, however, carry about three quarters of the logarithm's prefactor in the example below. If their signs alternate regularly along the row, their part also levels off, within about two spacings. If the signs are random, the interactions average to zero and this part keeps growing with the logarithm of depth. A constant $\lambda$ is therefore an assumption suited to ordered arrangements; even then, at a depth of $1.25p$ the normal part keeps about a fifth of its isolated slope. Integrating the slopes over depth shows where each part saturates: its final value equals the isolated logarithm taken at a depth of $0.05p$ for $b_\parallel$, $1.4p$ for the alternating normal part and $0.3p$ for the alternating screw part, or about $0.4p$ when weighted by the prefactors of the example. The logarithmic law treated below lets the whole prefactor grow with depth; it is a second simple case, not a model of random signs.

\section{The energy and its minimum}

With zero normal stress, Hooke's law gives the mean elastic energy density $[G/(1-\nu)](\varepsilon_x^2+\varepsilon_y^2+2\nu\varepsilon_x\varepsilon_y)$. Its quadratic form has eigenvalues proportional to $1\pm\nu$, both positive, so the energy is strictly convex in the two densities. Exchanging the arrays leaves the energy unchanged. Replacing unequal densities by their average therefore lowers it, and the arrays may be taken equal. The density becomes $[2G(1+\nu)/(1-\nu)]\varepsilon^2=M\varepsilon^2$, and the energy per film area is
\begin{equation}
U=\int_0^hM\varepsilon^2\,dz+2\lambda\int_0^h\rho\,dz. \label{energy}
\end{equation}

Change $\rho$ to $\rho+\eta\ge0$. By (\ref{strain}), $\delta\varepsilon(z)=-b_\parallel\int_0^z\eta\,dz'$. Expanding the square and exchanging the order of integration in the linear term gives
\begin{align}
\Delta U&=2\int_0^h\eta\,\Phi\,dz+\int_0^hM(\delta\varepsilon)^2dz, \label{variation}\\
\Phi(z)&=\lambda-Mb_\parallel\int_z^h\varepsilon(z')\,dz'. \label{phi}
\end{align}
$\Phi$ is the cost of adding a line at $z$: its own energy less the mean elastic energy it releases. Lines can be added anywhere but removed only where they exist. A minimum therefore requires
\begin{equation}
\Phi\ge0,\qquad \Phi=0\ \text{where}\ \rho>0. \label{kkt}
\end{equation}
These conditions also suffice. If the new density is $\tilde\rho=\rho+\eta$, then $\int\eta\Phi\,dz=\int\tilde\rho\,\Phi\,dz\ge0$, because $\rho\Phi=0$. Hence $\Delta U\ge0$, with equality only for $\delta\varepsilon=0$, that is, $\eta=0$.

In a region with $\rho>0$, $\Phi$ is zero throughout, so its derivative is zero:
\begin{equation}
\Phi'(z)=Mb_\parallel\varepsilon(z)=0. \label{relaxed}
\end{equation}
The buffer is fully relaxed on average. Differentiating (\ref{strain}) gives $0=g-b_\parallel\rho$, so
\begin{equation}
\rho=\frac{g}{b_\parallel}. \label{density}
\end{equation}
The density follows the gradient of the misfit because each new increment of misfit needs new lines; the misfit already reached is cancelled by the lines below.

This cannot continue to the surface, since (\ref{phi}) gives $\Phi(h)=\lambda>0$. A line near the surface has too little strained material above it to repay its energy. Let the buffer end at $z_c=h-w$. Above it $\rho=0$, and $\varepsilon=g(z-z_c)$ by continuity. Setting $\Phi(z_c)=0$ gives
\begin{equation}
\lambda=Mb_\parallel\int_{z_c}^hg(z-z_c)\,dz=\tfrac12Mb_\parallel gw^2, \label{width}
\end{equation}
which is the thickness in (\ref{result}). It remains to check the inequality in the clear layer:
\begin{align}
\Phi(z)&=\lambda-\tfrac12Mb_\parallel g\left[w^2-(z-z_c)^2\right] \nonumber\\
&=\tfrac12Mb_\parallel g(z-z_c)^2\ge0. \label{check}
\end{align}
All conditions in (\ref{kkt}) hold, so this is the global minimum of the model.

For $h\le w$, take $\rho=0$ and $\varepsilon=gz$. Then $\Phi=\lambda-\tfrac12Mb_\parallel g(h^2-z^2)\ge\lambda-\tfrac12Mb_\parallel gh^2\ge0$, and the dislocation-free film is the minimum. With constant $\lambda$, dislocations first become favourable at the substrate, when $h=w$. In equilibrium, further growth moves the top of the buffer upward at a fixed distance $w$ below the surface.

\section{Consequences and a second line-energy law}

The surface strain is $gw=\sqrt{2\lambda g/(Mb_\parallel)}$. By (\ref{width}), the film force per width is
\begin{equation}
F=M\int_0^h\varepsilon\,dz=\frac{\lambda}{b_\parallel}. \label{force}
\end{equation}
At fixed $\lambda$ it is independent of the grading: a steeper gradient gives a thinner but more strained layer. With the mean spacing $s=\rho^{-1/2}$, (\ref{density}) and (\ref{width}) give
\begin{equation}
\frac ws=\sqrt{\frac{2\lambda}{Mb_\parallel g}\,\frac g{b_\parallel}}=\sqrt{\frac{2\lambda}{Mb_\parallel^2}}. \label{discrete}
\end{equation}
The gradient again cancels at fixed $\lambda$. If this ratio is near one, the continuum density cannot resolve a sharp edge to the clear layer.

As a second case, let the line energy keep the logarithm of an isolated line, $\lambda(H)=A\ln(H/r_0)$, where $H=h-z$ is depth and $r_0$ a core length. The law is meant for $H\gg r_0$. In the buffer, differentiating $\Phi=0$ now gives $-A/H+Mb_\parallel\varepsilon=0$, hence
\begin{equation}
\varepsilon=\frac{A}{Mb_\parallel H},\qquad
\rho=\frac1{b_\parallel}\left(g-\frac{A}{Mb_\parallel H^2}\right), \label{logbuffer}
\end{equation}
where $d\varepsilon/dz=A/(Mb_\parallel H^2)$ was used. The density falls slightly below $g/b_\parallel$, most strongly at the top of the buffer. The clear layer starts with strain $A/(Mb_\parallel w)$, so the condition at its base reads
\begin{equation}
\lambda(w)=Mb_\parallel\left[\frac{A}{Mb_\parallel w}w+\frac{gw^2}2\right]
\;\Rightarrow\;\tfrac12Mb_\parallel gw^2=\lambda(w)-A. \label{logwidth}
\end{equation}
Near the substrate (\ref{logbuffer}) would require more strain than the misfit supplies, so a thin strip there also stays free of lines.

\section{A SiGe buffer on silicon}

Take rough typical values: $G=65$ GPa, $\nu=0.22$, $b=0.384$ nm, and a misfit of 0.042 for pure germanium on silicon. The film is 2000 nm thick and graded at 10\% Ge per $\mu$m, reaching a Ge fraction of 0.2. The misfit is taken as linear in the Ge fraction; the measured lattice constant of the alloy bows below this line, which in this range would lower $g$ and $\rho$ by about 10\% and raise $w$ by about 5\% at fixed $\lambda$. Then
\begin{align}
g&=0.042\times0.10/(1000\ \text{nm})=4.2\times10^{-6}\ \text{nm}^{-1},\nonumber\\
\rho&=\frac{4.2\times10^{-6}}{0.192}\ \text{nm}^{-2}=2.19\times10^{-5}\ \text{nm}^{-2}, \label{numbers}
\end{align}
or $2.2\times10^9\ \text{cm}^{-2}$ for each array, and $s=214$ nm. This counts lines through a vertical cross-section; it is not the density of threading dislocations at the surface.

The line energy is estimated from isotropic elasticity. The screw part $b/2$ contributes $G(b/2)^2/4\pi$ to the factor of the logarithm, and the edge part contributes $G(3b^2/4)/[4\pi(1-\nu)]$. Their sum is
\begin{equation}
A=\frac{Gb^2(1-\nu/4)}{4\pi(1-\nu)}=5.77\ \text{eV/nm}. \label{prefactor}
\end{equation}
With the spacing as outer cutoff and $b$ as core length, $\lambda=A\ln(s/b)=5.77\times6.32=36.5$ eV/nm, which is $5.84\ \text{GPa\,nm}^2$. With $M=203$ GPa,
\begin{equation}
w=\sqrt{\frac{2\times5.84}{203\times0.192\times4.2\times10^{-6}}}\ \text{nm}\approx267\ \text{nm}. \label{exw}
\end{equation}
The surface strain is $gw=1.1\times10^{-3}$, against a total misfit of $8.4\times10^{-3}$; the surface stress is 0.23 GPa and the film force 30 N/m. The minimum energy consists of $Mg^2w^3/3=0.023\ \text{J/m}^2$ of mean strain energy and $2\lambda g(h-w)/b_\parallel=0.443\ \text{J/m}^2$ of line energy. Without dislocations the film would hold $Mg^2h^3/3=9.6\ \text{J/m}^2$.

A numerical minimisation of the mean-field energy, with the film cut into 120 cells and two independent non-negative densities, gives the same density, $2.19\times10^{-5}\ \text{nm}^{-2}$, the same clear layer, 267 nm, and a total energy of $0.466\ \text{J/m}^2$. It tests the minimisation, not the continuum assumption. On that point $w/s=1.25$ is a warning: the clear layer is about one mean spacing thick, so the discreteness of the lines matters. Suppose they lie in rows at heights $s/2$, $3s/2$ and so on, with lines a distance $s$ apart in each row, and that each row appears complete, in both arrays at once. The same mean-field energy then gives a clear layer that varies between $w$ and $w+s$ as the film grows, here between 267 and 481 nm. The mean surface strain varies between $g(w-s/2)$ and $g(w+s/2)$, or by 40\% either way. If the two arrays may add their complete rows separately, one does so earlier and the other later, because the Poisson effect couples them. The layer free of both then varies between 248 and 462 nm, and the mean surface strain varies from 47\% below to 33\% above $gw$ along the direction relieved first, and from 33\% below to 48\% above along the other. If the rows may instead fill gradually, the clear layer varies between 181 and 394 nm, and the mean surface strain stays within 8\% of $gw$.

The value of $\lambda$ is uncertain through its cutoffs. Changing their ratio by a factor of four either way moves $w$ between 236 and 295 nm. The logarithmic law, with $r_0=b$, gives 248 nm, 7\% less than the constant-$\lambda$ value. This gap depends on the outer cutoff chosen for $\lambda$: a cutoff of $0.43s$, the weighted saturation depth of a single ordered row, gives 248 nm at constant $\lambda$ as well. The density is then 0.6\% below $g/b_\parallel$ at mid-film and 9\% below it at the top of the buffer. Rough cubic constants of silicon give $M=181$ GPa and, with $\lambda$ held fixed, $w=283$ nm. The modulus falls by about 4\% from bottom to top of the film. A 700 $\mu$m wafer is strained by $4F/(MH_s)=9\times10^{-7}$ just below the film, where $H_s$ is its thickness; one quarter of this comes from stretching and the rest from bending. The entropy scale $k_BT/b$ at 1073 K is 0.7\% of $\lambda$.

The grading rate is in the range used for relaxed SiGe buffers, but real films depart from the model in further ways, of which two are considered here. The first is thermal misfit. Germanium expands more than silicon, by roughly $3.3\times10^{-6}\ \text{K}^{-1}$; for the alloy this difference is taken as proportional to the Ge fraction, so the strains below are estimates. Cooling from 1073 to 300 K adds a tensile strain of about $5\times10^{-4}$ at the top, 46\% of the calculated surface strain. The misfit gradient at growth is 6\% larger, which raises the surface strain by 3\% at fixed $\lambda$ and $M$. If the dislocations freeze at the growth temperature, the compression left at 300 K is then about $1.15\times10^{-3}-0.51\times10^{-3}\approx0.6\times10^{-3}$.

The second is kinetics. Lines must nucleate and glide, and the minimum assumes that they do so freely. With a rough glide barrier of 2.2 eV, the thermal factor in the glide rate falls by about $10^4$ between 1073 and 773 K. A film grown cold or fast can then retain more strain than (\ref{result}) predicts; how much more depends on growth rate and dislocation sources, which an energy minimum does not contain. Equation (\ref{result}) thus gives an equilibrium estimate, at the growth temperature, for buffers grown hot and slowly enough to relax; no comparison with measured films is made here. The remaining values are listed in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Lateral stress integral above line / (2Gb/(1-nu)): 1
Same below line: 0.00000
Row/isolated line-energy slope at depth 0.25 spacings: 0.15
Row/isolated line-energy slope at depth 0.5 spacings: 0.109
Row/isolated line-energy slope at depth 1.0 spacings: 0.00245
Shear modulus G: 65 GPa
Poisson ratio: 0.22
Biaxial modulus M: 203.3 GPa
Full Burgers vector b: 0.384 nm
In-plane edge component b_par: 0.192 nm
Full edge component: 0.3326 nm
Misfit of pure Ge on Si: 0.042
Grading: 10 % Ge per um
Film thickness h: 2000 nm
Ge fraction at top: 0.2
Misfit at top: 0.0084
Misfit gradient g: 4.2e-06 1/nm
Density per array rho: 2.188e-05 1/nm^2
Density per array rho: 2.188e+09 1/cm^2
Numerical minimum: density: 2.188e-05 1/nm^2
Mean spacing rho^(-1/2): 213.8 nm
Line-energy prefactor A: 5.768 eV/nm
Logarithm ln(spacing/b): 6.322
Line energy lambda: 36.46 eV/nm
Line energy lambda: 5.842 GPa nm^2
Clear layer w: 266.9 nm
Numerical minimum: clear layer: 266.9 nm
w / mean spacing: 1.249
Surface strain g w: 0.001121
Surface stress M g w: 0.228 GPa
Film force per width lambda/b_par: 30.43 N/m
Elastic energy at minimum: 0.02274 J/m^2
Dislocation energy at minimum: 0.443 J/m^2
Numerical minimum: total energy: 0.4657 J/m^2
Energy without dislocations: 9.565 J/m^2
w at 4 times steeper grading, same lambda: 133.5 nm
w with cutoff ratio 4 times smaller: 235.9 nm
w with cutoff ratio 4 times larger: 294.8 nm
w with logarithmic depth-dependent lambda: 248.3 nm
Surface strain, logarithmic lambda: 0.001138
rho b_par/g at mid-film, logarithmic lambda: 0.9944
rho b_par/g at buffer top, logarithmic lambda: 0.9086
Cubic (001) biaxial modulus of Si: 180.7 GPa
w with cubic M, same lambda: 283.2 nm
Fall of M from bottom to top: 4.4 %
Growth temperature: 1073 K
Thermal misfit at top, growth to 300 K: 0.00051
Thermal misfit / surface strain: 0.46
Thermal change of misfit gradient: 6.1 %
Wafer thickness: 700 um
Substrate strain below film: 8.6e-07
Line entropy scale kT/b over lambda: 0.66 %
Glide barrier assumed: 2.2 eV
Glide slowdown from 1073 K to 773 K: 1e+04
\end{verbatim}
